\section*{A rate bound from a silent simulation of one state}

\section*{The problem}

A kinetic Monte Carlo model of epitaxial growth needs a list of the transitions that leave each atomic configuration, with a rate for each. One way to look for them is to run molecular dynamics in the configuration and wait. Suppose that the system has spent a total time $t=300$ ns in one state and no transition has been seen. The run gives no rate, but it does limit how large the rate can be.

Assume that escape is a Poisson process: in a short time $dt$ the system leaves with probability $k\,dt$, whatever has happened before. The constant $k$ is the total escape rate, summed over all exits. Assume also that every escape is detected, that temperature and force law are fixed, and that no run is thrown away because it escaped.

\begin{enumerate}
\item Find the smallest upper bound on $k$ that can be claimed after the silent run with 95 percent confidence. Does it also apply to a single exit?
\item The state belongs to an adatom on AlN during vapour-phase growth at 1400 K. Take an attempt frequency $\nu=10^{13}\ \mathrm{s^{-1}}$, a round model value. What does the silence say about the barrier $E$ of an exit?
\item The crystal grows at 1000 nm per hour in bilayers 0.25 nm high. May a process that stayed silent for 300 ns be left out of the growth model?
\item How do slow internal motion and missed returns change the bound?
\end{enumerate}

In the algebra $\hbar=1$, and $\theta$ is the thermal energy, equal to 0.1206 eV at 1400 K.

\section*{First estimate by scaling}

The only time in the data is $t$, so the only rate that can be formed from it is
\begin{equation}
k\sim\frac1t=\frac{1}{300\times10^{-9}\ \mathrm{s}}\approx3.3\times10^{6}\ \mathrm{s^{-1}} .
\end{equation}
A much faster process would probably have shown itself, and a much slower one would probably have stayed silent. For an activated process, $k=\nu e^{-E/\theta}$, the same estimate puts the barrier at
\begin{equation}
E\sim\theta\ln(\nu t)=0.1206\ \mathrm{eV}\times\ln(3\times10^{6})\approx1.80\ \mathrm{eV}.
\end{equation}
Scaling cannot say what confidence belongs to these numbers. For that the probability of silence is needed.

\section*{Exact solution}

\subsection*{The probability of silence}

Divide $t$ into $n$ equal intervals. To leading order in $1/n$, each passes without escape with probability $1-kt/n$. Since the process has no memory, the probabilities multiply:
\begin{equation}
S_n=\left(1-\frac{kt}{n}\right)^n,\qquad
\ln S_n=n\ln\left(1-\frac{kt}{n}\right)=-kt-\frac{(kt)^2}{2n}-\dots
\end{equation}
For $n\to\infty$ the correction vanishes and
\begin{equation}
S(t)=e^{-kt}.\label{silence}
\end{equation}
If there are several independent exits with rates $k_i$, silence requires all of them to be silent:
\begin{equation}
S(t)=\prod_i e^{-k_it}=e^{-t\sum_ik_i},\qquad k=\sum_ik_i .
\end{equation}

\subsection*{From silence to a bound}

The rate $k$ is a fixed, unknown number; the outcome of the run is random. Adopt this rule: if the run is silent, claim $k\le K$; if it escapes, claim nothing. We want the probability of a false claim to be at most $\alpha=0.05$, whatever $k$ is.

If $k\le K$, the claim is true whenever it is made, and the error probability is zero. If $k>K$, the claim is false whenever it is made, which happens with probability $e^{-kt}<e^{-Kt}$. The requirement is therefore met if $e^{-Kt}=\alpha$, that is, for $K=k_U$ with
\begin{equation}
k_U=\frac{L}{t},\qquad L=\ln\frac1\alpha=\ln20=2.996 .\label{bound}
\end{equation}
No smaller $K$ will do: a true rate between $K$ and $k_U$ would then give a false claim with probability $e^{-kt}>e^{-k_Ut}=\alpha$. Numerically,
\begin{equation}
k_U=\frac{2.996}{300\times10^{-9}\ \mathrm{s}}=9.99\times10^{6}\ \mathrm{s^{-1}}\approx10^{7}\ \mathrm{s^{-1}} .
\end{equation}
Since $k_i\le k$ for every exit, the same claim bounds all single exits at once, with no loss of confidence.

In 20\,000 simulated runs with true rate $k_U$, divided between two independent exits, a fraction 0.0495 stayed silent for 300 ns. The expected value is 0.05, with a statistical error of 0.0015.

\subsection*{What the 95 percent refers to}

The confidence belongs to the rule, applied to all runs, escaped ones included. It is not the fraction of true claims among silent runs. Imagine a collection of states that all have $k=2k_U$. A run is silent with probability $e^{-2L}=\alpha^2=0.0025$, so claims are rare, but each claim that is made is false.

Nor is it the probability that $k$ lies below $k_U$. Such a probability needs a prior density $\pi(k)$, which the silent run turns into a posterior density proportional to $\pi(k)e^{-kt}$. For a flat prior the normalized posterior is $te^{-kt}$, and the 95 percent limit $K$ obeys
\begin{equation}
\int_0^K te^{-kt}\,dk=1-e^{-Kt}=1-\alpha ,
\end{equation}
which again gives $K=L/t$. For $\pi\propto k^{-1/2}$, substitute $k=s^2/t$. Then $k^{-1/2}dk=2\,ds/\sqrt t$, and
\begin{equation}
\frac{\int_0^{\sqrt{Kt}}e^{-s^2}ds}{\int_0^\infty e^{-s^2}ds}
=\operatorname{erf}\sqrt{Kt}=0.95,
\end{equation}
so that $K=[\operatorname{erf}^{-1}(0.95)]^2/t=6.4\times10^{6}\ \mathrm{s^{-1}}$. For $\pi\propto1/k$ the integral of $e^{-kt}/k$ diverges at $k\to0$, and no limit exists unless a smallest rate is put in by hand. The agreement with $k_U$ is thus a property of the flat prior.

\subsection*{When may the run be stopped?}

One may worry that 300 ns was not chosen beforehand. Suppose that at each time $s$ before the first escape we claim $k\le L/s$. This is false once $s>L/k$. A false claim is ever made only if the system is still silent just after $L/k$, and by (\ref{silence}) this has probability
\begin{equation}
e^{-k(L/k)}=e^{-L}=\alpha .
\end{equation}
The running claim therefore keeps its 95 percent confidence, and a silent run may be stopped at any moment. In 20\,000 runs of at most 300 ns with true rate $2k_U$, the running claim was false at some moment in a fraction 0.0505, while only 0.0029 were silent to the end.

\subsection*{The barrier}

The activated form of the rate follows from classical transition-state theory. Let a coordinate $x$ with mass $m$ move in a harmonic well of angular frequency $\omega=2\pi\nu$, with an exit at height $E$. The mean one-way thermal velocity is
\begin{equation}
\int_0^\infty v\sqrt{\frac{m}{2\pi\theta}}\,e^{-mv^2/2\theta}dv=\sqrt{\frac{\theta}{2\pi m}} .
\end{equation}
The probability density at the exit is $e^{-E/\theta}$ divided by the integral of the Boltzmann factor over the well. For $E\gg\theta$ that integral may be extended over all $x$:
\begin{equation}
\int_{-\infty}^{\infty}e^{-m\omega^2x^2/2\theta}dx=\sqrt{\frac{2\pi\theta}{m\omega^2}} .
\end{equation}
The rate is the product of velocity and density, provided that no trajectory turns back at once and that the surroundings supply energy fast enough to keep the Boltzmann distribution up to the exit:
\begin{equation}
k=\sqrt{\frac{\theta}{2\pi m}}\;\omega\sqrt{\frac{m}{2\pi\theta}}\;e^{-E/\theta}
=\frac{\omega}{2\pi}e^{-E/\theta}=\nu e^{-E/\theta}.
\end{equation}
Insert this in $k\le L/t$, take the logarithm and solve for $E$:
\begin{equation}
E\ge E_{\min}=\theta\ln\frac{\nu t}{L}
=0.1206\ \mathrm{eV}\times\ln\frac{3\times10^{6}}{2.996}=1.67\ \mathrm{eV}.\label{barrier}
\end{equation}
This bound depends on $\nu$, which the silent run does not measure. A tenfold larger $\nu$ raises $E_{\min}$ by $\theta\ln10=0.28$ eV, and a tenfold smaller one lowers it by as much. If either condition of the derivation fails, through recrossing or through weak coupling to the surroundings, the true prefactor is smaller than $\omega/2\pi$, and $E_{\min}$ is lowered in the same way. The bound on the rate needs no value of $\nu$.

\subsection*{Silence and the growth of one bilayer}

One bilayer takes
\begin{equation}
t_L=\frac{0.25\ \mathrm{nm}}{1000\ \mathrm{nm}/3600\ \mathrm{s}}=0.90\ \mathrm{s}.
\end{equation}
If the state is occupied throughout this time, returning to it after each event, the silent run still permits up to
\begin{equation}
k_Ut_L=9.99\times10^{6}\ \mathrm{s^{-1}}\times0.90\ \mathrm{s}\approx9.0\times10^{6}
\end{equation}
events per bilayer. The process may not be left out on this evidence. To bring the bound down to one event per bilayer, $L/t=1/t_L$, the silent residence would have to be $t=Lt_L=2.7$ s. In terms of the barrier, one event per bilayer means $\nu e^{-E/\theta}t_L=1$, or
\begin{equation}
E=\theta\ln(\nu t_L)=3.60\ \mathrm{eV}.
\end{equation}
For the assumed $\nu$ and a state occupied throughout, an exit with a barrier between 1.67 and 3.60 eV is compatible with the bound and would still be expected more than once per bilayer. If the state is occupied only for a fraction $f$ of the time, the permitted number is multiplied by $f$; even $f=10^{-3}$ leaves about 9000. The barrier for one event per bilayer then falls by $\theta\ln(1/f)=0.83$ eV, to 2.77 eV.

\subsection*{A state with slow internal motion}

Equation (\ref{silence}) fails if the system remembers how it entered the state. Take a state made of two substates, A and B, which exchange at rate $g$ in both directions, with an exit from B at rate $q$:
\begin{align}
\dot P_A&=-gP_A+gP_B,\\
\dot P_B&=gP_A-(g+q)P_B .
\end{align}
Solutions proportional to $e^{-\lambda t}$ have two rates $\lambda=k_1<k_2$. The trace and determinant of the rate matrix give $k_1+k_2=2g+q$ and $k_1k_2=g(g+q)-g^2=gq$. The silence probability $S=P_A+P_B$ is
\begin{equation}
S(t)=c\,e^{-k_1t}+(1-c)e^{-k_2t},
\end{equation}
where $S(0)=1$ has been used. Adding the two rate equations gives $\dot S=-qP_B$, which fixes $c$:
\begin{align}
\text{start in A:}\quad& ck_1+(1-c)k_2=0,& c&=\frac{k_2}{k_2-k_1}>1,\\
\text{start in B:}\quad& ck_1+(1-c)k_2=q,& c&=\frac{k_2-q}{k_2-k_1}<1 .
\end{align}
The last inequality holds because $k_1<q$: from $k_1k_2=gq$ and $k_2>g$ one has $k_1=gq/k_2<q$.

The long-time escape rate is $k_1$. Let $t$ be shared among $M$ independent replicas, each long enough for the fast term to have died. Setting the probability that all are silent equal to $\alpha$ gives
\begin{equation}
c^Me^{-k_1t}=\alpha\quad\Rightarrow\quad k_1=\frac{L+M\ln c}{t}.\label{memory}
\end{equation}
A start in A, away from the exit, weakens the bound, since the system needs time to reach B. For $k_1\ll k_2$ we have $\ln c=-\ln(1-k_1/k_2)\approx k_1/k_2$, and (\ref{memory}) becomes
\begin{equation}
k_1\approx\frac{L}{t-M/k_2}.
\end{equation}
Each replica loses a time $1/k_2$. For $g=10^{8}\ \mathrm{s^{-1}}$, a deliberately slow internal motion, $k_2=2.11\times10^{8}\ \mathrm{s^{-1}}$ at the one-run bound, and the loss is 4.7 ns. One run of 300 ns then has its bound raised by 1.6 percent. For ten runs of 30 ns the estimate is $300/(300-47)-1\approx19$ percent. The full two-term solution, with $g$ held fixed, gives 1.6 and 19 percent. A start in B shifts the bound the other way, by $-1.9$ and $-16$ percent, because early exits had an extra chance to occur. These figures belong to this $g$, assumed known, and to equal rates in both directions; slower or one-sided exchange can shift the bound more. If B never returns to A and $q=g=k$, a start in A gives $S=(1+kt)e^{-kt}$, and $S=\alpha$ requires $kt=4.74$, which is 58 percent above $L$ for a single run.

The cure is to let each replica forget its start before its clock begins. A replica that escapes during this preparation is prepared afresh; once the clock runs, no escape may be discarded. If the preparation lasts several times $1/(k_2-k_1)$, the populations among the systems that have not escaped settle into the slow eigenvector of the rate equations. Since this vector only shrinks by the factor $e^{-k_1t}$, $S=e^{-k_1t}$ holds from the start of the clock, and $M$ no longer matters.

\subsection*{Escapes that return unseen}

Let the state be checked at intervals $d$, and let an escaped system return at rate $r$. For $kd\ll1$ the escape falls uniformly within an interval, a time $u$ before the next check, and is seen if no return occurs in $u$:
\begin{equation}
p=\frac1d\int_0^de^{-ru}du=\frac{1-e^{-rd}}{rd}.
\end{equation}
Silence now bounds the rate of seen escapes, $pk\le L/t$, so $k\le k_U/p$. With $d=0.001$ ns and $r=10^{11}\ \mathrm{s^{-1}}$, $rd=0.1$ and $p=0.952$, which raises the bound by 5 percent. The correction applies if such short visits count as transitions.

\section*{Comparison of the two}

The exact bound is the scaling estimate multiplied by $L$:
\begin{equation}
\frac{k_U}{1/t}=\ln\frac1\alpha=3.0\qquad(\alpha=0.05).
\end{equation}
Scaling found the right dependence on $t$. Its prefactor of one corresponds to $\alpha=e^{-1}=0.37$, a confidence of only 63 percent. Higher confidence is cheap: at 99 percent the bound is $1.54\times10^{7}\ \mathrm{s^{-1}}$, about one and a half times the 95 percent value. Certainty, $\alpha\to0$, is not available at any finite $t$, since $L$ then diverges.

For the barrier the factor $L$ enters through a logarithm. The exact result lies below the estimate by $\theta\ln L=0.13$ eV, which takes 1.80 eV to 1.67 eV. The answer to the growth question is the same for both, since $t_L/t=3\times10^{6}$ is already far above one.

The growth temperature, speed and bilayer height are rough typical values for vapour-phase AlN; no barrier of a real AlN surface has been computed here. A real reactor breaks the assumption that the simulated state and the growing surface share one temperature and one force law. If growth is 50 K hotter than the run, an exit obeying (\ref{barrier}) has a rate of at most $\nu e^{-E_{\min}/\theta'}$, with $\theta'$ the thermal energy at 1450 K. This is 1.6 times $k_U$, for the assumed $\nu$. The factor holds for a single exit; the summed rate of many exits with higher barriers can grow by more, since a higher barrier responds more strongly to temperature. If the force law makes a barrier 0.1 eV too high, the true rate is larger by $e^{0.1/0.1206}=2.3$, and the bound rises to about $2.3\times10^{7}\ \mathrm{s^{-1}}$. Arriving atoms also change the surroundings of the state during the 0.9 s of a bilayer, which is one reason for the occupation fraction $f$ above.

Classical dynamics also omits tunnelling. For a parabolic barrier of angular frequency $\omega$, taken equal to that of the well, the transmission at energy $\epsilon$ from the top is $1/(1+e^{-2\pi\epsilon/\omega})$; this standard result is used here without derivation. With $x=\epsilon/\theta$ and $u=\omega/\theta=0.343$, the thermal average relative to the classical rate is
\begin{equation}
\int_{-\infty}^{\infty}\frac{e^{-x}\,dx}{1+e^{-2\pi x/u}}
=\frac{u}{2\pi}\int_0^\infty\frac{w^{u/2\pi-1}}{1+w}\,dw
=\frac{u/2}{\sin(u/2)}=1.005,
\end{equation}
where $w=e^{-2\pi x/u}$ and the last integral equals $\pi/\sin(u/2)$ for $0<u<2\pi$. Tunnelling changes the rate by half a percent in this model. Replacing the classical Boltzmann integral of the well by the sum over its quantum levels, which is not done here, would raise the rate by about as much again. Both corrections grow as $u^2$ for small $u$ and are small only for the assumed $\nu$: for a hydrogen stretch near $10^{14}\ \mathrm{s^{-1}}$, $u=3.4$ and the tunnelling factor alone is 1.7. For the values chosen here ($\nu=10^{13}\ \mathrm{s^{-1}}$, $g=10^{8}\ \mathrm{s^{-1}}$, $rd=0.1$, a single exit), the assumed error of the force law moves the rate bound most, and none of them comes near the factor of nine million that separates the silent run from irrelevance to growth. The values used are collected in the numerical output below.

\section*{Computed values}
\begin{verbatim}
residence time: 300 ns
allowed error probability alpha: 0.05
-ln(alpha): 2.9957
95 percent upper bound on rate: 9.9858e+06 1/s
bound from interval product: 9.9858e+06 1/s
99 percent upper bound on rate: 1.5351e+07 1/s
stochastic runs per true rate: 20000
silent fraction, rate = bound: 0.0495
silent fraction, rate = 2 x bound: 0.0029
running claim ever wrong, 2 x bound: 0.0505
Bayes bound, flat prior: 9.9858e+06 1/s
Bayes bound, prior k^(-1/2): 6.4024e+06 1/s
substate exchange rate g: 1.0e+08 1/s
fast decay rate k2 (start A, one run): 2.113e+08 1/s
exit rate q (start A, one run): 2.145e+07 1/s
bound shift, start A, 1 run: 1.64 percent
bound shift, start A, 10 runs: 19.09 percent
bound shift, start B, 1 run: -1.85 percent
bound shift, start B, 10 runs: -15.62 percent
interval between state checks: 0.001 ns
return rate after escape: 1.0e+11 1/s
probability that an escape is seen: 0.9516
bound shift, missed returns: 5.08 percent
rough AlN growth temperature: 1400 K
thermal energy: 0.1206 eV
model attempt frequency: 1.0e+13 1/s
lower bound on barrier: 1.667 eV
rough AlN growth speed: 1000 nm/h
rough AlN bilayer height: 0.25 nm
time to grow one bilayer: 0.900 s
events per bilayer at the bound: 8.987e+06
residence to bound 1 event/bilayer: 2.696 s
barrier for 1 event/bilayer: 3.599 eV
barrier-bound shift, 10 x prefactor: 0.278 eV
rate factor, 0.1 eV barrier error: 2.291
rate factor, growth 50 K hotter: 1.610
h nu / thermal energy: 0.3428
tunnelling factor, parabolic barrier: 1.00491
\end{verbatim}
